# Equilibrium between silicon vacancies and antisite–vacancy pairs in SiC

**Q.** You want to compare a silicon vacancy with a carbon antisite beside a carbon vacancy. One defect is a missing atom, the other is two defects. Surely the answer depends on whether the crystal grew silicon-rich or carbon-rich.

**A.** Count the atoms. Call the silicon vacancy \(V\) and the pair \(P\). Making \(V\) removes one Si atom. To make \(P\) from it, move a neighbouring C atom into the empty silicon site. That site now holds a carbon antisite, and the atom has left a carbon vacancy behind. Nothing entered or left the crystal, so \(V\) and \(P\) are isomers.

For a defect \(X\) in charge state \(q\) (in units of \(+e\)), the formation energy is

\[
E_X^q(F)=E_{\rm tot}[X^q]-E_{\rm bulk}-\sum_i n_i\mu_i+q(E_v+F)+E_{\rm corr}.
\]

Here \(n_i\) is the number of atoms of species \(i\) added, \(\mu_i\) their chemical potential, \(E_v\) the valence-band edge and \(F\) the Fermi level measured from it. \(E_{\rm corr}\) removes the finite-cell error of a charged calculation. The vacancy has \(n_{\rm Si}=-1\), \(n_{\rm C}=0\). The pair has \(n_{\rm Si}=-1\) and \(n_{\rm C}=+1-1=0\). Both energies contain the same term \(+\mu_{\rm Si}\), which cancels in their difference. Growth conditions affect how many defects form, but not this energy difference at given \(F\).

**Q.** Then compare the two energies and take the lower one. Why do more?

**A.** At finite temperature both forms are present, each in several charge states, and they have different numbers of configurations. Write \(E_X^q\) without an argument for the value at \(F=0\), so that \(E_X^q(F)=E_X^q+qF\). I treat these as free energies at the anneal temperature.

A vacancy has one configuration per silicon site, times its spin degeneracy \(g_V^q\). A pair has four per silicon site, because its carbon vacancy can be any of the four C neighbours, times \(g_P^q\). Let

\[
M_V^q=g_V^q,\qquad M_P^q=4g_P^q .
\]

Taking the four orientations as equal in energy is an assumption; in 4H-SiC they are not all equivalent.

Let \(c_j\) be the concentration of species \(j=(X,q)\) and \(N\) that of silicon sites. For dilute defects, placing \(m\) of them on \(S\) sites can be done in about \((SM_j)^m/m!\) ways. Stirling's formula gives the entropy \(k\,m[1-\ln(m/SM_j)]\). Per unit volume, the free energy including electrons \(n\) and holes \(p\) is therefore

\[
\begin{aligned}
\Phi={}&\sum_j c_j\left[E_j+kT\left(\ln\frac{c_j}{NM_j}-1\right)\right]\\
&+n\left[E_g+kT\left(\ln\frac n{N_c}-1\right)\right]
+p\,kT\left(\ln\frac p{N_v}-1\right).
\end{aligned}
\]

\(E_g\) is the gap, and \(N_c,N_v\) are the effective band densities. The carriers are taken as nondegenerate.

**Q.** You have dropped the Fermi level. Where does it return?

**A.** As the multiplier of charge neutrality. Suppose the anneal interconverts \(V\) and \(P\) but conserves their total \(N_{\rm tot}\). With ionized donors minus acceptors \(N_{\rm net}\), the constraints are

\[
\sum_jc_j=N_{\rm tot},\qquad
p-n+N_{\rm net}+\sum_jq_jc_j=0.
\]

Minimize \(\Phi-\alpha(\sum_jc_j-N_{\rm tot})+\lambda(p-n+N_{\rm net}+\sum_jq_jc_j)\). Since the derivative of \(c[\ln(c/A)-1]\) is \(\ln(c/A)\), the three kinds of variable give

\[
\begin{aligned}
E_j+kT\ln\frac{c_j}{NM_j}-\alpha+\lambda q_j&=0,\\
E_g+kT\ln\frac n{N_c}-\lambda&=0,\\
kT\ln\frac p{N_v}+\lambda&=0.
\end{aligned}
\]

The second line gives \(n=N_ce^{(\lambda-E_g)/kT}\), so \(\lambda\) is the Fermi level \(F\). The third gives \(p=N_ve^{-F/kT}\). The first becomes

\[
c_j=Ne^{\alpha/kT}M_je^{-(E_j+q_jF)/kT}.
\]

The common prefactor cancels in the ratio of total concentrations:

\[
R\equiv\frac{c_P}{c_V}=\frac{Z_P}{Z_V}
=\frac{4\sum_q g_P^q e^{-(E_P^q+qF)/kT}}
{\sum_q g_V^q e^{-(E_V^q+qF)/kT}} .
\]

The pair share is \(x=c_P/(c_P+c_V)=R/(1+R)\).

**Q.** But a carbon atom hopping into a vacancy need not change the charge. Why should the Fermi level influence that reaction?

**A.** At fixed charge, it does not. Take the ratio of single terms:

\[
K_q=\frac{c_P^q}{c_V^q}
=4\frac{g_P^q}{g_V^q}\exp\left[-\frac{E_P^q-E_V^q}{kT}\right].
\]

The factors \(e^{-qF/kT}\) have cancelled. The Fermi level acts by choosing which charge states are populated. If \(f_X^q\) is the fraction of defect \(X\) in state \(q\), then \(c_P^0=f_P^0c_P\) and \(c_V^0=f_V^0c_V\), so

\[
R=K_0\frac{f_V^0}{f_P^0}.
\]

In n-type material few vacancies are neutral. The small \(f_V^0\) can outweigh a large \(K_0\).

The constants for different charges are linked by transition levels. The level \(\varepsilon_X(q/q-1)\) is the Fermi level at which the two formation energies agree:

\[
E_X^q+q\varepsilon=E_X^{q-1}+(q-1)\varepsilon
\quad\Longrightarrow\quad
\varepsilon_X(q/q-1)=E_X^{q-1}-E_X^q .
\]

Dividing \(K_q\) by \(K_{q-1}\), the exponent is
\(-[(E_P^q-E_P^{q-1})-(E_V^q-E_V^{q-1})]/kT\), which equals \((\varepsilon_P-\varepsilon_V)/kT\). Hence

\[
\frac{K_q}{K_{q-1}}=
\frac{g_P^q g_V^{q-1}}{g_V^q g_P^{q-1}}
\exp\left[\frac{\varepsilon_P(q/q-1)-\varepsilon_V(q/q-1)}{kT}\right].
\]

Apart from the spin factors, a higher acceptor level on the pair makes the pair less favourable once both defects have captured an electron.

**Q.** Give me energies, so that I can see whether this matters.

**A.** These are round model values, roughly in the regime of 4H-SiC at 1200 K, not first-principles results. Energies at \(F=0\) are in eV, with spin degeneracies in brackets:

- \(V\): charge 0, 7.6 (3); −1, 8.9 (4); −2, 11.3 (3); −3, 14.0 (2).
- \(P\): charge +2, 4.3 (1); +1, 5.4 (2); 0, 6.8 (3); −1, 9.2 (2).

Subtracting neighbours gives vacancy levels at 1.30, 2.40 and 2.70 eV, and pair levels at 1.10, 1.40 and 2.40 eV. With \(kT=0.1034\) eV,

\[
K_0=4\,e^{(7.6-6.8)/0.1034}\approx9160,
\qquad
K_{-1}=4\cdot\tfrac24\,e^{(8.9-9.2)/0.1034}\approx0.11 .
\]

The neutral pair is strongly preferred to the neutral vacancy, while the negative vacancy is preferred to the negative pair.

**Q.** That suggests one changeover as the Fermi level rises. Can you prove it, or did you choose convenient numbers?

**A.** It needs a condition. Let \(w_X^q=M_X^qe^{-(E_X^q+qF)/kT}\), so \(Z_X=\sum_qw_X^q\). Because \(dw_X^q/dF=-q\,w_X^q/kT\),

\[
\frac{d\ln Z_X}{dF}=-\frac{\langle q\rangle_X}{kT},
\qquad
\frac{d\ln R}{dF}=-\frac{\langle q\rangle_P-\langle q\rangle_V}{kT}.
\]

So \(R\) falls wherever the pair is on average the more positive defect. To find when this holds at every \(F\), multiply each mean by the other defect's normalized sum, which is one:

\[
\langle q\rangle_P-\langle q\rangle_V
=\frac1{Z_PZ_V}\sum_{q,q'}(q-q')w_P^qw_V^{q'} .
\]

Terms with \(q=q'\) vanish. Combining each remaining term with the one in which \(q\) and \(q'\) are exchanged gives

\[
\langle q\rangle_P-\langle q\rangle_V
=\frac1{Z_PZ_V}\sum_{q>q'}(q-q')
\left(w_P^qw_V^{q'}-w_P^{q'}w_V^q\right).
\]

A sufficient condition is \(w_P^qw_V^{q'}\ge w_P^{q'}w_V^q\) for all \(q>q'\), with at least one strict inequality. Both products carry the same factor \(e^{-(q+q')F/kT}\), so if the condition holds at one Fermi level it holds at all of them. Then \(R\) falls strictly and passes through one at most once.

In the example, the right-hand product is nonzero for just one choice: \(q=0\), \(q'=-1\). The condition is then \(K_0>K_{-1}\), which is amply met.

**Q.** And when the condition fails?

**A.** The preference can return. Suppose the vacancy is always neutral with energy 7.0 eV, while the pair has charges +1 and −1 with energies 6.0 and 9.0 eV at \(F=0\), and no neutral state. The positive pair is lower than the vacancy when \(6+F<7\), or \(F<1\) eV. The negative pair is lower when \(9-F<7\), or \(F>2\) eV. Between them the vacancy wins. With unit multiplicities at 1200 K, the computed ratio also crosses one twice. The single-changeover rule fails because the pair's charges lie on both sides of the vacancy's: the pair is the more positive defect at low \(F\) and the more negative one at high \(F\).

**Q.** Back to the main example. Where is the changeover, and is it simply where the energy lines cross?

**A.** Suppose \(P^a\) and \(V^b\) dominate, with \(a>b\). Equal energies require \(E_P^a+aF_E=E_V^b+bF_E\), hence

\[
F_E=\frac{E_V^b-E_P^a}{a-b}.
\]

Keeping these two states in \(R\), and using \(E_V^b-E_P^a=(a-b)F_E\),

\[
R\simeq\frac{4g_P^a}{g_V^b}
\exp\left[\frac{(a-b)(F_E-F)}{kT}\right].
\]

Setting \(R=1\) and taking the logarithm gives

\[
F_*=F_E+\frac{kT}{a-b}\ln\frac{4g_P^a}{g_V^b}.
\]

Here \(a=0\), \(b=-1\), so \(F_E=8.9-6.8=2.10\) eV. The multiplicity ratio is \(4\times3/4=3\), and \(F_*=2.10+0.1034\ln3=2.214\) eV. Between 2.10 and 2.21 eV the pair has the higher formation energy but is still more abundant, because it has more configurations. As \(T\to0\) with the energies held fixed, the shift vanishes and the energy crossing decides.

All charge states together give 2.212 eV. The small change comes mainly from \(V^{2-}\) and \(P^-\). With \(y=e^{(2.214-2.40)/0.1034}\approx0.165\), they multiply \(R\) by \((1+\tfrac23y)/(1+\tfrac34y)\approx0.988\), moving the crossover by \(0.1034\ln0.988\approx-0.001\) eV.

**Q.** You keep choosing \(F\). In a real sample I choose the doping, and the defects themselves trap electrons.

**A.** Then \(F\) must solve

\[
Q(F)=p-n+N_{\rm net}+N_{\rm tot}\langle q\rangle=0,
\]

where \(\langle q\rangle=(Z_P\langle q\rangle_P+Z_V\langle q\rangle_V)/(Z_P+Z_V)\) is the mean over all states of both defects. Differentiating \(\sum qw/\sum w\) with \(dw/dF=-qw/kT\) gives

\[
\frac{d\langle q\rangle}{dF}
=-\frac{\langle q^2\rangle-\langle q\rangle^2}{kT}\le0,
\]

and therefore

\[
\frac{dQ}{dF}=-\frac{p+n+N_{\rm tot}(\langle q^2\rangle-\langle q\rangle^2)}{kT}<0.
\]

\(Q\) is positive for very low \(F\), where holes dominate, and negative for very high \(F\), where electrons dominate. There is one solution.

Now start with all defects as vacancies, their charges equilibrated but their structure not yet converted. Call the Fermi level \(F_0\). Allow a share \(x\) to become pairs. At the same \(F_0\), the total charge rises by \(N_{\rm tot}x(\langle q\rangle_P-\langle q\rangle_V)>0\) under the ordering condition. Since \(Q\) decreases with \(F\), neutrality is restored at a higher Fermi level, where \(R\) is smaller. Conversion releases electrons. When net donors outnumber the defects, they mostly stay free; when net acceptors do, they mostly fill holes. When the defects outnumber the dopants, most are taken back by the defects, whose charge states shift as \(F\) moves. In each case the Fermi level rises, which opposes further conversion.

**Q.** How strong is that feedback?

**A.** Take \(N_{\rm net}=10^{17}\) cm\(^{-3}\), \(N_{\rm tot}=5\times10^{16}\) cm\(^{-3}\), \(E_g=2.9\) eV and \(N_c=1.36\times10^{20}\) cm\(^{-3}\). Before conversion, \(F=2.079\) eV and \(n=4.84\times10^{16}\) cm\(^{-3}\). There \(R=3.67\), so holding \(F\) fixed would predict a pair share of \(3.67/4.67=78.6\%\).

With neutrality enforced, \(F\) rises to 2.133 eV, \(R\) falls to 2.17 and the share is 68.4%. The electron density rises by \(3.34\times10^{16}\) cm\(^{-3}\) while \(3.42\times10^{16}\) cm\(^{-3}\) pairs form: nearly one electron per pair. This fits the final mean charges, −1.05 for \(V\) and −0.05 for \(P\).

I also checked this state against \(\Phi\) itself. Eight neutral reactions span every change allowed by the two constraints. The numerical derivative of \(\Phi\) along each is at most \(1.7\times10^{-10}\) eV in magnitude, consistent with a minimum of this convex function.

**Q.** I would trust it more if I could get the share by hand.

**A.** Keep just \(V^-\rightleftharpoons P^0+e^-\), and neglect holes. From \(n=N_ce^{(F-E_g)/kT}\) we have \(e^{-F/kT}=(N_c/n)e^{-E_g/kT}\). Substitution in the two-state ratio gives

\[
R=\frac{n_*}{n},\qquad
n_*=3N_ce^{(F_E-E_g)/kT}
=4.08\times10^{20}e^{-0.8/0.1034}
\approx1.78\times10^{17}\ {\rm cm^{-3}} .
\]

Each remaining vacancy holds one electron, so \(n=N_{\rm net}-N_{\rm tot}(1-x)\). Put this into \(x/(1-x)=n_*/n\) and cross-multiply:

\[
x(N_{\rm net}-N_{\rm tot}+N_{\rm tot}x)=n_*(1-x),
\]

\[
N_{\rm tot}x^2+(N_{\rm net}-N_{\rm tot}+n_*)x-n_*=0.
\]

In units of \(10^{16}\) cm\(^{-3}\), this is \(5x^2+22.8x-17.8=0\). The positive root is \(x=(-22.8+\sqrt{22.8^2+20\times17.8})/10\approx0.68\), in agreement with the full calculation.

If vacancies are much rarer than donors, \(N_{\rm tot}\to0\) and \(x\to n_*/(N_{\rm net}+n_*)=17.8/27.8\approx0.64\). The larger vacancy concentration in the example compensates donors, lowers \(F\) and so raises the pair share slightly.

**Q.** Does changing the doping reverse the preference?

**A.** Yes, in this model. With the vacancy total and temperature held fixed, net donor concentrations of \(10^{16}\), \(10^{17}\) and \(10^{18}\) cm\(^{-3}\) give pair shares of 96%, 68% and 15%.

For net acceptors of \(10^{17}\) cm\(^{-3}\), \(F=0.963\) eV and the share rounds to 100%. The charges that matter are now different. Comparing \(P^{2+}\) with \(V^0\) alone gives

\[
R\approx\tfrac43e^{(7.6-4.3-2F)/kT}\approx8\times10^5.
\]

This is only a rough estimate: at this Fermi level about a third of the pairs are \(P^+\), and all charge states together give \(R\approx1.15\times10^6\). At still lower \(F\), where \(P^{2+}\) and \(V^0\) do dominate, the slope of \(\ln R\) tends to \(-2/kT\), twice that near the n-type changeover.

**Q.** Your equilibrium assumes that atoms move enough to convert but not enough to disappear. Is there such a window?

**A.** For rough barriers, yes. If \(V\to P\) and \(P\to V\) have rates \(k_f\) and \(k_b\), then \(dx/dt=k_f(1-x)-k_bx\). The share relaxes at rate \(k_f+k_b\), so the time constant is below \(1/k_f\). With an attempt rate of \(10^{13}\) s\(^{-1}\), \(1/k_f\) at 1200 K is 0.4 s for a 3.0 eV barrier and 50 s for 3.5 eV. These times assume the barrier belongs to the dominant charge state, \(V^-\) in the n-type example. If conversion ran only through \(V^0\), \(k_f\) would carry the factor \(f_V^0\approx2\times10^{-4}\), and the relaxation times would be about \(10^3\) s and \(1.5\times10^5\) s, the second longer than an hour's anneal.

With a migration barrier of 3.4 eV, a vacancy travels about 4 nm in an hour, against a mean vacancy spacing of 27 nm. That supports treating vacancies as conserved against meeting one another. It does not cover recombination with mobile interstitials or break-up of the pair.

At 300 K, the 3.0 eV barrier gives \(1/k_f=2.5\times10^{37}\) s. The reverse step is faster, since \(k_b=k_f/R\) and \(R\) is tiny there in the n-type example, but for the quenched 68% share with the gap held at 2.9 eV the relaxation time is still about \(6\times10^{26}\) s. The structural ratio therefore freezes somewhere on the way down, although the charge states may still change. The sample keeps the share reached at the anneal temperature only if it cools quickly compared with conversion. In slower cooling the share keeps shifting until conversion becomes too slow to follow. Putting 300 K into \(R\) would describe an equilibrium that the sample cannot reach.

**Q.** How much of this survives contact with actual 4H-SiC?

**A.** The mechanism carries over where its assumptions hold; the percentage is fragile. The donor concentration is ordinary for a doped layer, but \(5\times10^{16}\) cm\(^{-3}\) silicon-related vacancies represents heavily damaged material, not a good as-grown layer. Real irradiation also makes carbon vacancies and interstitials, which break the assumption of no other compensating defects. Adding just \(10^{16}\) cm\(^{-3}\) acceptors moves the share from 68% to 71%; larger trap concentrations need their own terms in the neutrality equation.

Energies matter more. Lowering or raising all pair energies by 0.1 eV gives 84% or 48%. An extra vibrational entropy of \(1k\) for the pair gives 84%. Using a cold gap of 3.2 eV, with defect levels fixed to the valence edge, gives 18%: the conduction edge and the Fermi level move up relative to those levels. The hot gap and the way levels follow the band edges must therefore be known before a share can be predicted near the changeover. The picture of one electron released per pair also needs the pair's (+/0) level to lie well below the changeover, and published calculations put it higher than the 1.40 eV used here. With pair levels at 1.3, 2.2 and 2.8 eV and the neutral energy unchanged, half the pairs are \(P^+\), about 1.5 electrons are released per pair and the share is 76%.

Other corrections are milder. Multiplying \(N_c\) by 1.5 gives 76%, and lowering one pair orientation by 0.1 eV gives 75%. Carrier degeneracy shifts \(F\) by about 0.02 meV, donor freeze-out affects 0.3% of donors, and the screening energy is about 3 meV from free electrons, or 4 meV if donors and charged defects are also counted. Donor pairing is less safe. A point-charge binding of 0.76 eV places a donor beside about 1% of negative vacancies in equilibrium, but a binding of 1.2 eV gives 46% and 1.5 eV gives 93%, and nitrogen-vacancy complexes do form in annealed n-type 4H-SiC. Neglecting them then rests on slow migration: with the 3.4 eV barrier, about 0.5% of vacancies reach a donor in an hour. The numerical output lists these cases separately, so their effects should not be added as if they were independent.

**Q.** Then what could I safely use when choosing an anneal?

**A.** Use the direction, with its conditions. If the pair has the more positive mean charge throughout the range of Fermi levels considered, vacancies are conserved and conversion reaches equilibrium, raising the Fermi level at the anneal temperature favours the silicon vacancy. To predict the share near the changeover, you need formation free energies to well within \(kT\), about 0.1 eV here, and a neutrality equation containing every abundant charged defect. You must also cool fast enough to preserve the share reached in the anneal, or follow the conversion during cooling.

## Computed results

```
Temperature 1200 K; kT 0.1034 eV; hot gap 2.9 eV
Band densities Nc, Nv: 1.360e+20, 2.000e+20 cm^-3
Net donors 1.0e+17; vacancies 5.0e+16 cm^-3
Silicon sites: 4.8e+22 cm^-3
V formation energies at F=0 (eV), by charge: {0: 7.6, -1: 8.9, -2: 11.3, -3: 14.0}
P formation energies at F=0 (eV), by charge: {2: 4.3, 1: 5.4, 0: 6.8, -1: 9.2}
V spin degeneracies, by charge: {0: 3, -1: 4, -2: 3, -3: 2}
P spin degeneracies, by charge: {2: 1, 1: 2, 0: 3, -1: 2}
Pair orientations per Si site: 4
V transition levels (eV): (+0/-1) 1.30, (-1/-2) 2.40, (-2/-3) 2.70
P transition levels (eV): (+2/+1) 1.10, (+1/+0) 1.40, (+0/-1) 2.40
Equal-charge K_0 9160; K_-1 0.1099
Charges at energy crossing: P +0, V -1
Energy crossing: 2.100 eV
Population crossing, two-state formula: 2.2136 eV
Population crossing, all charges: 2.2123 eV
Crossings in missing-charge counterexample: 2
Before conversion: F 2.0788 eV; n 4.839e+16 cm^-3
R at the initial F: 3.670
Pair share if F stayed fixed: 78.6 %
After conversion: F 2.1330 eV; n 8.174e+16 cm^-3
Final R 2.167; pair share 68.4 %
Final P concentration: 3.421e+16 cm^-3
Electrons released: 3.335e+16 cm^-3
Final mean charge of V: -1.054 e
Final mean charge of P: -0.047 e
Largest residual reaction free energy: 1.7e-10 eV
Net doping -1e+17 cm^-3: F 0.963 eV, pair share 100.00 %
Net doping +1e+16 cm^-3: F 1.892 eV, pair share 95.76 %
Net doping +1e+17 cm^-3: F 2.133 eV, pair share 68.42 %
Net doping +1e+18 cm^-3: F 2.385 eV, pair share 15.22 %
Share, P energy -0.1/+0.1 eV: 83.9/48.4 %
Share, extra P entropy of 1 kB: 84.3 %
Share, cold gap 3.2 eV: 18.3 %
Share, Nc times 1.5: 75.6 %
Share, extra acceptors 1e16 cm^-3: 70.8 %
Share, one orientation lower by 0.1 eV: 74.6 %
Fermi shift from carrier degeneracy: 0.022 meV
Neutral donors, 0.1 eV depth: 0.32 %
Screening energy, permittivity 10: 4.28 meV
Donor-V point-charge binding at 0.19 nm: 0.758 eV
V- with a neighbouring donor: 1.25 %
Conversion time, barrier 3.0 eV: 0.4 s
Conversion time, barrier 3.5 eV: 50 s
Conversion time at 300 K, barrier 3.0 eV: 2.5e+37 s
V travel in 3600 s, barrier 3.4 eV: 4.3 nm
Mean vacancy spacing: 27.1 nm
Attempt rate for all barriers: 1e+13 s^-1
```
